Dear colleague,

Your test of an InAlN/GaN Schottky gate raises the reverse bias in slow steps, whereas the formula for the apparent critical voltage assumes a bias that rises continuously. I shall drop that one assumption, keep the others, and derive what the steps do to the failure voltage, to its dependence on ramp rate, and to a life inferred from that dependence.

Let V ≥ 0 be the magnitude of the reverse gate bias, and let the temperature be fixed. There are three premises. The first is that a gate held at constant V fails after a time

τ(V) = t₀ exp(−γV),   (1)

where t₀ and γ are positive constants, the same for every gate you test, and that this law holds down to V = 0. The second is that damage accumulates linearly: a time dt spent at V adds dt/τ(V) to a damage D, whatever came before. A fresh gate has D = 0, nothing heals, and the gate fails when D reaches 1. The third is that the bias is a continuous ramp from zero, V = Rt, with a constant rate R.

With all three premises, the damage by the time the ramp has reached V is

D(V) = ∫ dt/τ = [1/(Rt₀)] ∫ exp(γV′) dV′ = [exp(γV) − 1]/x,   (2)

where V′ runs from 0 to V and x = γRt₀. Setting D = 1 gives the apparent critical voltage

Vc = (1/γ) ln(1 + x).   (3)

A tenfold increase of the rate raises it by

Vc(10R) − Vc(R) = (ln 10)/γ − (1/γ) ln[1 + 9/(1 + 10x)].   (4)

The term subtracted is smaller than 1/(γx), so the rise is (ln 10)/γ per decade when x ≫ 1. In the opposite limit, x ≪ 1, equation (3) becomes Vc ≈ Rt₀, which goes to zero with R. Each ramp thus ends at a definite voltage, although the life (1) is finite at every bias and contains no threshold.

The third premise enters at the second equality of (2), where dt is replaced by dV/R. That replacement gives equal time to equal intervals of voltage, while a staircase spends all its time at a discrete set of levels. To find the scale on which this matters, take the damage done in the last interval U below Vc, with 0 ≤ U ≤ Vc. By (2) and (3) it is

1 − D(Vc − U) = (1 + 1/x)[1 − exp(−γU)].

For x ≫ 1, a last interval of width 1/γ supplies the fraction 1 − 1/e of the damage, however high Vc lies. The height of a step must therefore be compared with 1/γ.

Now replace the ramp by a staircase of step height h and dwell Δt. My convention is that the bias jumps to h at t = 0, and that step n holds the level nh during (n − 1)Δt < t ≤ nΔt, for n = 1, 2, 3 and so on. I take the jumps to be instantaneous. The ramp to be compared with it has R = h/Δt, so that the two meet at the end of each dwell. The dimensionless step height s and the earlier variable x are then

s = γh,   x = s t₀/Δt.   (5)

Step k adds the damage (Δt/t₀) exp(ks). Summing this geometric series from k = 1 to n gives the damage after n complete steps:

Dₙ = (Δt/t₀) [exp(ns) − 1]/[1 − exp(−s)] = g [exp(γnh) − 1]/x,

g = s/[1 − exp(−s)].   (6)

At the end of every dwell the staircase has done g times the damage (2) of the ramp. The factor g exceeds 1 because 1 − exp(−s) < s, and it tends to 1 as s → 0. It does not contain Δt. Lengthening the dwell at a fixed step height therefore leaves the ratio of the two damages unchanged: slow steps are no closer to a ramp in this respect than fast ones.

Treat nh in (6) as a continuous variable, and call Vs the value at which the expression equals 1:

Vs = (1/γ) ln(1 + y),   y = x/g = (t₀/Δt)[1 − exp(−s)].   (7)

This is the ramp formula with t₀ replaced by t₀/g. It is an auxiliary voltage, from which I shall obtain the readings that you can take. Subtracting (3) from (7) gives

Vs − Vc = −(ln g)/γ + ε,   ε = (1/γ) ln[1 + (g − 1)/(1 + x)].   (8)

Since ln(1 + z) < z for z > 0, the remainder obeys 0 < ε < 1/(γy). To expand the main term, write g = exp(s/2) (s/2)/sinh(s/2). Then

Vs = Vc − h/2 + b + ε,   (9)

b = (1/γ) ln[sinh(s/2)/(s/2)] = γh²/24 + O(γ³h⁴),   (10)

where the series is in powers of s. The first term of this series is also an upper bound. Indeed (sinh u)/u is the sum of u²ᵏ/(2k + 1)! over k ≥ 0, and (2k + 1)! ≥ 6ᵏ k!, so that 1 < (sinh u)/u < exp(u²/6) for u > 0. Putting u = s/2 gives 0 < b < γh²/24 for every step height.

For y ≫ 1 the first correction in (9) is thus −h/2, independent of γ, t₀ and the dwell. It equals minus the mean excess of the staircase over the ramp, since nh − Rt falls linearly from h to zero during each dwell. The next correction, b, is of second order in h. How these corrections appear in your data depends on which voltage you write down, and I shall take two readings in turn.

The first reading is the level Vf at which the gate fails. Because Dₙ increases with n, failure occurs during step N, where N is the smallest integer not less than Vs/h. Write

Vs = (N − 1 + θ)h,   0 < θ ≤ 1,

so that θ locates Vs between the last level survived and the failing level. Then Vf = Nh = Vs + (1 − θ)h, and (9) becomes

Vf = Vc + (1/2 − θ)h + b + ε.   (11)

The first-order correction to this reading is a sawtooth, of either sign and at most h/2 in magnitude. Suppose that you scan the dwell so that Vs moves uniformly through one step; for y ≫ 1, equation (7) makes this a scan uniform in ln Δt. The mean of θ is then 1/2, and the sawtooth averages to zero. Rounding up to the next level cancels, on average, the half step lost through the extra damage, and the mean of Vf − Vc is b, apart from ε. If you record the last level survived, Vf − h, the mean is lower by a whole step.

A single run has no such averaging, and Vf stays constant over a finite range of rates. Failure in step N requires that the damage be below 1 after N − 1 steps and that it reach 1 within N steps. For N ≥ 2, equation (6) turns these conditions into

t₀[1 − exp(−s)]/[exp(Ns) − 1] ≤ Δt < t₀[1 − exp(−s)]/[exp((N − 1)s) − 1].   (12)

The ratio of the upper limit to the lower is [exp(Ns) − 1]/[exp((N − 1)s) − 1], which exceeds exp(s). Two runs whose rates differ by a factor up to exp(γh) can therefore fail at the same level. Such an agreement is no evidence of a threshold, since it follows here from a life law that has none.

The second reading uses the clock. Let the gate survive a fraction f of the last dwell, so that it fails at the time tf = (N − 1 + f)Δt, and define the clock voltage

Vt = R tf = (N − 1 + f)h.

During step N the damage grows linearly in time. The part added before failure, f (Δt/t₀) exp(Ns), must equal the difference between the values of (6) at n = N − 1 + θ and at n = N − 1, because the first of those values is 1. Cancelling the common factors gives

f = [exp(θs) − 1]/[exp(s) − 1],   or   θ = (1/s) ln[1 − f + f exp(s)].   (13)

The clock voltage therefore differs from Vs by

r = Vs − Vt = (θ − f)h = φ(s)/γ,

φ(s) = ln[1 − f + f exp(s)] − fs.   (14)

To bound r, hold f fixed and differentiate with respect to s. Both φ and φ′ vanish at s = 0, and φ″ = p(1 − p), where p = f exp(s)/[1 − f + f exp(s)] lies between 0 and 1. Hence 0 ≤ φ″ ≤ 1/4, and two integrations give 0 ≤ φ ≤ s²/8, that is, 0 ≤ r ≤ γh²/8. Since p = f at s = 0, the leading term is r ≈ γh² f(1 − f)/2.

Combining (9) and (14), I define a corrected reading Vr by adding half a step to the clock voltage:

Vr = Vt + h/2 = Vc + b − r + ε.   (15)

The difference b − r lies between −γh²/8 and γh²/24. Apart from ε, this reading reproduces the continuous-ramp voltage with an error of second order in h, in each single run. You can form it from the failure time and the settings of the staircase, without knowing γ or t₀.

The rate dependence comes next, and there are two ways to change R = h/Δt. Differentiating (7), first at fixed step height and then at fixed dwell, gives

dVs/d(ln R) = (1/γ) y/(1 + y)   at fixed h,   (16)

dVs/d(ln R) = (1/γ) [y/(1 + y)] s/[exp(s) − 1]   at fixed Δt.   (17)

If you change the dwell, g stays constant, and for y ≫ 1 the voltage Vs rises by (ln 10)/γ per decade, as Vc does. The error in a measured rise then comes from the reading. Between two runs, the difference of Vf departs from that of Vs by h times the difference of the two values of θ, which is less than h in magnitude. The difference of Vr departs from it by the difference of the two values of r, which is at most γh²/8. For runs m decades apart and y ≫ 1, the relative error of the slope is accordingly bounded by

s/(m ln 10)   for Vf,   s²/(8m ln 10)   for Vr.   (18)

If you change the step height, the offset −h/2 changes along with the rate. The extra factor in (17) is s/[exp(s) − 1] = 1 − s/2 + …, so the slope of Vs is too small at first order in s, and a value of γ taken from it is too large. By (7), Vs stays below (1/γ) ln(1 + t₀/Δt) however large the step becomes. This ceiling moves with the dwell and is no threshold either. The half step added in (15) removes the first-order error in this case too.

For the sizes I take a model gate with the assumed values γ = 0.25 V⁻¹ and t₀ = 1.0 × 10⁷ s. All the numbers that follow belong to this model, and none is a measured property of InAlN or GaN. Let your staircase have h = 2 V and Δt = 100 s, so that R = 0.020 V/s, s = 0.50 and g = 1.271. Then x = 5.00 × 10⁴ and y = 3.93 × 10⁴. The continuous ramp fails at Vc = 43.28 V, and the limiting rise per decade is (ln 10)/γ = 9.21 V.

The staircase gives Vs = 42.32 V, which is 0.958 V below Vc. In (9) the half step contributes a lowering of 1.000 V, the term b restores 0.0416 V, and ε is 2.2 × 10⁻⁵ V. The leading term of (10) alone would give b = 0.0417 V. The net shift is 2.2% of Vc, or 10.4% of the rise per decade.

This gate fails in step N = 22, with θ = 0.160, after 12.9 s of the last dwell. The failing level is Vf = 44 V, which is 0.72 V above Vc. The clock voltage is Vt = 42.26 V, and the corrected reading is Vr = 43.26 V, which is 0.022 V below Vc. By (12), the same failing level results for any dwell between 65.7 s and 108.4 s. Averaging Vf − Vc over ln Δt across this range gives 0.0416 V, within one per cent of b.

Keeping the step height and changing the dwell by decades gives the following voltages, all in volts.

Δt (s) | Vc | Vs | Vf | Vr
1000 | 34.07 | 33.11 | 34 | 33.99
100 | 43.28 | 42.32 | 44 | 43.26
10 | 52.49 | 51.53 | 52 | 52.44
1 | 61.70 | 60.74 | 62 | 61.63

From one row to the next the failing level rises by 10.0, 8.0 and 10.0 V, whereas the corrected reading rises by 9.27, 9.18 and 9.19 V. For one decade, the bounds (18) on the relative error are 21.7% for Vf and 1.4% for Vr, and all six rises respect them.

An error in the slope enters an extrapolated life through the exponent. Suppose that you take two neighbouring rows, treat their readings as continuous-ramp voltages, and set γ′ = (ln 10)/(rise). Let V₁ and R₁ be the reading and the rate of the run with Δt = 100 s. Solving (3) for the prefactor gives t₀′ = [exp(γ′V₁) − 1]/(γ′R₁), and the inferred life at an operating bias V₀ is τ′ = t₀′ exp(−γ′V₀). At V₀ = 10 V the model's own life is τ = 8.21 × 10⁵ s, and the inferred values compare with it as follows.

Dwells (s) | Reading | γ′ (V⁻¹) | τ′/τ
1000 and 100 | Vf | 0.230 | 0.66
100 and 10 | Vf | 0.288 | 3.76
1000 and 100 | Vr | 0.248 | 0.95
100 and 10 | Vr | 0.251 | 1.02

With the failing level, one pair of runs underestimates the life and the other overestimates it by more than a factor of three, although the gates are identical. With the corrected reading, both estimates are within a tenth of the model's life.

To cover a decade by changing the step height instead, keep Δt = 100 s and go from h = 0.5 V to h = 5 V. The continuous-ramp voltage rises by 9.21 V, but Vs rises by 7.21 V and the clock voltage by 7.01 V. The uncorrected clock voltage would give γ′ = 0.328 V⁻¹, too large by 31%. Adding half of each run's own step brings the rise to 9.26 V.

The bounds (18) also fix the step height that you can afford. Under the life law (1) and linear accumulation, with equal steps and y ≫ 1, let two runs differ by a factor of ten in dwell, and let δ be the relative error that you allow the steps to cause in the slope. If you record the failing level, h ≤ δ (ln 10)/γ is sufficient. If you record the failure time and use (15), h ≤ √(8δ ln 10)/γ is sufficient. For δ = 2% in the model gate, these limits are 0.184 V and 2.43 V. Your step of 2 V exceeds the first limit and satisfies the second, so it meets this tolerance provided that you record the time of failure within the last dwell.